# Penalty for a wrong cusp coefficient: the on-top assumption

A geminal of fixed slope $c$ multiplies the large-$l$ energy increments of a singlet pair by $(1-2c)^2$, provided the correlated pair function and the reference have the same amplitude where the two electrons meet. These notes locate that assumption, drop it, and evaluate the correction for a model of the Be $2s^2$ pair.

## 1. Conventions and premises

Atomic units are used and all functions are real. The pair Hamiltonian is $H=h_1+h_2+1/r_{12}$. The one-electron operator $h$ is spherical and may contain the Coulomb and exchange fields of a frozen $1s^2$ core.

- $\psi$ is a $^1S$ eigenfunction of $H$ with energy $E$. The reference $\Phi$ is a normalised product of two equal $s$ orbitals. Normalisation is intermediate: $\langle\Phi|\psi\rangle=1$ and $N=\langle\psi|\psi\rangle$.
- A bar marks the **on-top amplitude**, the value at $\mathbf r_1=\mathbf r_2$: $\bar\psi(r)=\psi(\mathbf r,\mathbf r)$.
- Partial waves are defined by $X=\sum_l X_l(r_1,r_2)P_l(\cos\theta)$, with $\theta$ the angle between $\mathbf r_1$ and $\mathbf r_2$. We write $\lambda=l+\tfrac12$.
- The geminal $f(r_{12})=f(0)+c\,r_{12}+\dots$ is a power series in $r_{12}$. It multiplies $\Phi$, and its slope $c$ is fixed in advance.
- The orbital basis is radially complete for $l\le L$. The trial function has the waves of $\psi$ for $l\le L$ and those of $f\Phi$ for $l>L$. Orthogonality to the core constrains the $l=0$ wave and leaves the others free.
- Away from the nucleus, pair functions are taken to have the form $A+r_{12}B$, with $A$ and $B$ smooth in $\mathbf r_1$ and $\mathbf r_2$. They decay exponentially at large distance.

The sign $\simeq$ denotes the leading term for large $l$ or $L$. "Conventional" means $f=0$.

## 2. The cusp and what it multiplies

In the relative coordinate the singular part of $H$ is $-\nabla_{12}^2+1/r_{12}$. Let $A$ begin as $r_{12}^mY_m$, with $Y_m$ a spherical harmonic of degree $m$ in the direction of $\mathbf r_{12}$. The Coulomb term produces $r_{12}^{m-1}Y_m$. This has to cancel against the kinetic term of $r_{12}B$, for which

$$\nabla_{12}^2\left(r_{12}^{m+1}Y_m\right)=2(m+1)\,r_{12}^{m-1}Y_m .$$

Hence $B=A/[2(m+1)]$ at lowest order in $r_{12}$. This is Kato's condition: slope $\tfrac12$ for a singlet ($m=0$), and $\tfrac14$ for a triplet that vanishes linearly ($m=1$). For the singlet $\bar A=\bar\psi$, so

$$\bar B=\tfrac12\,\bar\psi . \tag{1}$$

Now split $H=H_0+W$, with $H_0$ a sum of one-electron operators, $H_0\Phi=E_0\Phi$, and $1/r_{12}$ contained in $W$. The first-order equation is

$$(H_0-E_0)\,\psi^{(1)}=-(W-E^{(1)})\,\Phi .$$

Here $1/r_{12}$ acts on $\Phi$, and the same cancellation gives

$$\bar B^{(1)}=\tfrac12\,\bar\Phi . \tag{2}$$

The factor $\tfrac12$ is the same in (1) and (2). The function that it multiplies differs.

## 3. From a residual slope to energy increments

The trial function is $\psi-\delta$, where $\delta$ consists of the waves $l>L$ of the remainder $\chi=\psi-f\Phi$. Since $(H-E)\psi=0$, the Rayleigh quotient lies above $E$ by

$$\varepsilon_L=\frac{\langle\delta|H-E|\delta\rangle}{\langle\psi-\delta|\psi-\delta\rangle}. \tag{3}$$

The waves of the smooth part of $\chi$ fall faster than any power of $\lambda$. The leading non-smooth part is $b(r)\,r_{12}$, with the **residual slope**

$$b=\bar B-c\,\bar\Phi . \tag{4}$$

**Waves of $r_{12}$.** Put $r_1=re^{x/2}$ and $r_2=re^{-x/2}$. Then

$$r_{12}^2=2r^2(\cosh x-\cos\theta),\qquad r_1^2r_2^2\,dr_1dr_2=r^5\,dr\,dx ,$$

and the Laplace expansion reads $(1/r_{12})_l=e^{-\lambda|x|}/r$. Multiply that expansion by $r_{12}^2$ and use the recurrence for $\cos\theta\,P_l$:

$$(r_{12})_l=-r\,e^{-\lambda|x|}\,\frac{\cosh x+\lambda\sinh|x|}{\lambda^2-1}.$$

The wave lives in a layer $|x|\sim1/\lambda$. With $t=\lambda x$,

$$\chi_l\simeq-\frac{r\,b(r)}{\lambda^2}\,w(t),\qquad w(t)=(1+|t|)\,e^{-|t|}.$$

**Kinetic energy.** It is diagonal in $l$. Derivatives across the layer and the centrifugal terms each carry a factor $\lambda^2$, while derivatives with respect to $r$ do not. The leading density is therefore $(\lambda^2/r^2)[(\partial_t\chi_l)^2+\chi_l^2]$. The angular integral of $P_l^2$ over both electrons is $8\pi^2/\lambda$, and $dx=dt/\lambda$. With

$$\int_{-\infty}^{\infty}\left(w'^2+w^2\right)dt=3$$

the kinetic energy of wave $l$ becomes

$$K_l\simeq\frac{24\pi^2}{\lambda^4}\,(b,b),\qquad (X,Y)\equiv\int_0^\infty X(r)\,Y(r)\,r^5\,dr . \tag{5}$$

**Other terms of (3).** The squared norm of a wave lacks the factor $\lambda^2$ and is of order $\lambda^{-6}$. Summing over $l>L$ gives $\|\delta\|^2=O(L^{-5})$ and $\|\nabla\delta\|^2=O(L^{-3})$. By the Coulomb uncertainty inequality, each Coulomb term is bounded by $\|\delta\|\,\|\nabla\delta\|=O(L^{-4})$. Bounded terms of $H-E$ contribute $O(L^{-5})$, and the denominator tends to $N$. The kinetic energy thus gives the leading term:

$$\varepsilon_L\simeq C\sum_{l>L}\lambda^{-4}\simeq\frac{C}{3(L+1)^3},\qquad C=\frac{24\pi^2}{N}\,(b,b). \tag{6}$$

The **increment** of wave $l$ is the energy change $-C\lambda^{-4}$ on adding it to the basis. For the second-order energy, the Hylleraas functional has the error $\langle\delta|H_0-E_0|\delta\rangle$, with $\delta$ now taken from $\psi^{(1)}-f\Phi$. So (6) holds there with $N$ replaced by 1.

**Higher terms.** A non-smooth term of degree $k$ in $\mathbf r_{12}$ has size $\lambda^{-k}$ where $|x|$ and $\theta$ are of order $1/\lambda$. Projection on $P_l$ supplies a factor $\lambda$ from normalisation and $\lambda^{-2}$ from the solid angle. The wave is then of order $\lambda^{-k-1}$. If this term is the leading non-smooth one, the steps leading to (5) give an increment of order $\lambda^{-2k-2}$. The variation of $B$ across the layer raises the degree, which justifies the use of its on-top value in (4).

## 4. The result, and where the assumption enters

Define the **penalty factor** $P(c)=C(c)/C(0)$, the ratio of the remaining increments to the conventional ones.

**Assumption: $\bar\psi=\bar\Phi$, so that (2) can stand for (1) in (4).**

For the second-order energy the substitution is an identity, because the function being expanded is $\psi^{(1)}$. Both terms of (4) are then proportional to the same radial function, $b=(\tfrac12-c)\bar\Phi$. The radial integral cancels from the ratio:

$$P(c)=(1-2c)^2 . \tag{7}$$

The conventional second-order coefficient is $C_{\rm ref}=6\pi^2(\bar\Phi,\bar\Phi)$. Three further statements follow at this order.

- **Triplet.** For a reference that vanishes linearly, the leading non-smooth term is $(\tfrac14-c)\,r_{12}\Phi$, of degree 2. The increments fall as $\lambda^{-6}$, and the penalty factor is $(1-4c)^2$.
- **Gaussian geminal.** The function $e^{-\gamma r_{12}^2}$ is smooth and has $c=0$. It adds nothing to $B$, so the singlet keeps its $\lambda^{-4}$ increments with the conventional coefficient.
- **Slater geminal.** The function $-e^{-gr_{12}}/(2g)$ has the odd part $r_{12}/2+g^2r_{12}^3/12+\dots$, so $b=0$. A singlet is even in $\mathbf r_{12}$, which excludes a non-smooth term of degree 2. The terms of degree 3 are linear in $g^2$, and the energy is a quadratic form in them. The increments fall as $\lambda^{-8}$, with a coefficient that is a second-degree polynomial in $g^2$.

Equations (3) to (6) did not use the assumption. It entered in one step, the factorisation of $b$. Both the perfect square in (7) and the loss of the $\lambda^{-4}$ term at $c=\tfrac12$ rest on that step.

## 5. Dropping the assumption

Insert (1) in (4):

$$b=\tfrac12\left(\bar\psi-2c\,\bar\Phi\right).$$

Define the **on-top deficit** $D=\bar\Phi-\bar\psi$. Split it into a part along $\bar\Phi$ and a part orthogonal to $\bar\Phi$ in the product of (5):

$$D=\mu\,\bar\Phi+D_\perp,\qquad \mu=\frac{(D,\bar\Phi)}{(\bar\Phi,\bar\Phi)},\qquad \sigma^2=\frac{(D_\perp,D_\perp)}{(\bar\Phi,\bar\Phi)} .$$

The number $\mu$ is the weighted mean fractional reduction of the on-top amplitude, and $\sigma$ measures the change of its radial shape. Now $2b=(1-\mu-2c)\bar\Phi-D_\perp$. The cross term vanishes in $(b,b)$, so

$$C(c)=\frac{C_{\rm ref}}{N}\left[(1-\mu-2c)^2+\sigma^2\right], \tag{8}$$

$$P(c)=\frac{(1-\mu-2c)^2+\sigma^2}{(1-\mu)^2+\sigma^2}. \tag{9}$$

No expansion in $D$ has been made. Setting $\mu=\sigma=0$ returns (7). Take $0<\mu<1$ in what follows.

**First correction.** Expanding (9) in the deficit gives

$$P(c)=(1-2c)^2-4c\,(1-2c)\,\mu+O(D^2). \tag{10}$$

The term of (10) linear in $\mu$ is negative for $0<c<\tfrac12$ and positive for $c>\tfrac12$. A Gaussian geminal keeps $P=1$ for any deficit.

**At the first-order slope.** For $c=\tfrac12$ both displayed terms of (10) vanish. The first correction is then quadratic:

$$P(\tfrac12)=\frac{\mu^2+\sigma^2}{(1-\mu)^2+\sigma^2}=\frac{(D,D)}{(\bar\Phi,\bar\Phi)}+O(D^3). \tag{11}$$

It is positive for every nonzero deficit, so the increments return from $\lambda^{-8}$ to $\lambda^{-4}$. The Slater exponent $g$ does not appear in $b$, and no choice of it removes this term.

**Best slope.** The minimum of (9) is

$$c_*=\frac{1-\mu}{2},\qquad P(c_*)=\frac{\sigma^2}{(1-\mu)^2+\sigma^2}. \tag{12}$$

A change of slope absorbs the mean reduction and leaves the change of shape. To have $b=0$ at every $r$, a geminal of slope $\tfrac12$ must multiply a function whose on-top amplitude is $\bar\psi$.

**Break-even.** By (9), $P<1$ is equivalent to $0<c<1-\mu$. For $\mu>\tfrac12$ the slope $\tfrac12$ leaves larger increments than no geminal at all.

**Order in the interaction.** Scale $W$ by a factor $\xi$. The cusp slope and the first-order value of $c$ both become $\xi/2$, so $b=-\xi D/2$. For a nondegenerate reference $D=O(\xi)$, and the restored $\lambda^{-4}$ term is of order $\xi^4$. If $W$ mixes $\Phi$ with a degenerate configuration that changes the on-top amplitude, $D$ stays finite as $\xi\to0$. The term is then of order $\xi^2$, like the conventional increments themselves.

## 6. Fixed amplitudes in coupled-cluster theory

Build $\Phi$ from the leading natural orbital of the pair, so that $\psi$ contains no single excitations. Let $T$ be the double-excitation operator and $\Lambda$ the de-excitation operator that holds the Lagrange multipliers. For one pair $T^2=0$, and the coupled-cluster (CC) Lagrangian is

$$\mathcal L=\langle\Phi|(1+\Lambda)\,e^{-T}He^{T}|\Phi\rangle=\langle\psi_{\rm bra}|H|\psi_{\rm ket}\rangle ,$$

$$\psi_{\rm ket}=\Phi+T\Phi,\qquad \psi_{\rm bra}=\left(1-\langle\Phi|\Lambda T|\Phi\rangle\right)\Phi+\Lambda^\dagger\Phi .$$

The overlap of bra and ket is 1 for any amplitudes. With unrestricted amplitudes the solution is $\psi_{\rm ket}=\psi$ and $\psi_{\rm bra}=\psi/N$. Write the truncated functions as $\psi-\delta_{\rm ket}$ and $\psi/N-\delta_{\rm bra}$. Then $(H-E)\psi=0$ gives

$$\mathcal L-E=\langle\delta_{\rm bra}|H-E|\delta_{\rm ket}\rangle .$$

By **fixed amplitudes** we mean that the waves $l>L$ of both $T\Phi$ and $\Lambda^\dagger\Phi$ are those of $f\Phi$. The coefficient of $\Phi$ in the bra then changes by an overlap of tails, $O(L^{-5})$, which does not reach the leading term. The two residual slopes are

$$b_{\rm ket}=\frac{\bar\psi}{2}-c\,\bar\Phi,\qquad b_{\rm bra}=\frac{\bar\psi}{2N}-c\,\bar\Phi .$$

The bilinear form of (5) gives $C_{\rm CC}=24\pi^2(b_{\rm bra},b_{\rm ket})$, which equals (8) at $c=0$. Therefore

$$P_{\rm CC}(c)=\frac{(1-\mu-2c)(1-\mu-2cN)+\sigma^2}{(1-\mu)^2+\sigma^2}. \tag{13}$$

At the first-order amplitude,

$$P_{\rm CC}(\tfrac12)=P(\tfrac12)+\frac{\mu\,(N-1)}{(1-\mu)^2+\sigma^2}. \tag{14}$$

Since $N-1=\|\psi-\Phi\|^2$, the extra term is of third order in $\psi-\Phi$. The Lagrangian and the Rayleigh quotient thus share the first correction (11).

## 7. Size for a model of Be $2s^2$

**Model.** Assume a frozen $1s^2$ core and hydrogenic orbitals of the nuclear charge $Z$, with $Z=$ 4 for Be. Take $\bar\psi$ at zeroth order in $1/Z$, which plays the part of $\xi$. All numbers below belong to this model. At $Z=1$ the radial functions are

$$R_{1s}=2e^{-r},\qquad R_{2s}=\frac{(2-r)\,e^{-r/2}}{\sqrt8},\qquad R_{2p}=\frac{r\,e^{-r/2}}{\sqrt{24}} .$$

Two $^1S$ valence configurations are degenerate at zeroth order:

$$\Phi=\frac{R_{2s}(r_1)R_{2s}(r_2)}{4\pi},\qquad \Phi_p=\frac{\sqrt3\,R_{2p}(r_1)R_{2p}(r_2)\cos\theta}{4\pi}.$$

Degenerate perturbation theory selects the lower eigenvector of the electron repulsion in this space, $\Phi-\tau\Phi_p$. Its squared norm is $N=1+\tau^2$.

**Mixing.** The Slater integrals are integrals of $r_<^k/r_>^{k+1}$ with the measure $r_1^2r_2^2\,dr_1dr_2$. The weight is $R_a^2(r_1)R_b^2(r_2)$ for $F^k(a,b)$ and $R_a(r_1)R_b(r_1)R_a(r_2)R_b(r_2)$ for $G^k(a,b)$. Each is proportional to $Z$.

| Integral | Value$/Z$ (hartree) | Integral | Value$/Z$ (hartree) |
|---|---|---|---|
| $F^0(1s,2s)$ | 0.2099 | $F^0(2s,2s)$ | 0.1504 |
| $F^0(1s,2p)$ | 0.2428 | $F^0(2p,2p)$ | 0.1816 |
| $G^0(1s,2s)$ | 0.02195 | $F^2(2p,2p)$ | 0.08789 |
| $G^1(1s,2p)$ | 0.05121 | $G^1(2s,2p)$ | 0.08789 |

A valence electron of angular momentum $l$ has the energy $2F^0-G^l/(2l+1)$ in the field of the core. The angular averages of $3\cos^2\theta\,P_2$ and $\sqrt3\cos\theta\,P_1$ are $2/5$ and $1/\sqrt3$. The gap $\Delta$ between the diagonal elements and the coupling $V$ are then

$$\begin{aligned}\Delta={}&F^0(2p,2p)+\tfrac25F^2(2p,2p)-F^0(2s,2s)\\&+4\left[F^0(1s,2p)-F^0(1s,2s)\right]-\tfrac23G^1(1s,2p)+2G^0(1s,2s),\end{aligned}$$

$$V=\frac{G^1(2s,2p)}{\sqrt3},\qquad \tau=\frac{\sqrt{(\Delta/2)^2+V^2}-\Delta/2}{V}.$$

This gives $\Delta/Z=$ 0.208 hartree, $V/Z=$ 0.0507 hartree and $\tau=$ 0.231. The charge cancels from $\tau$.

**On-top deficit.** At $\theta=0$ and $r_1=r_2=r$,

$$\bar\Phi=\frac{R_{2s}^2}{4\pi},\qquad D=\frac{\sqrt3\,\tau\,R_{2p}^2}{4\pi}.$$

The deficit is positive for all $r>0$. It is nonzero at the $2s$ node, where $\bar\Phi$ vanishes, so $\sigma$ cannot be zero.

The products $(X,Y)$ of these functions are independent of $Z$: four radial functions give $Z^6$ and the measure gives $Z^{-6}$. Using $\int_0^\infty r^ne^{-2r}dr=n!/2^{n+1}$, one finds $(R_{2s}^2,R_{2s}^2)=$ 0.7324 and

$$\frac{(R_{2s}^2,R_{2p}^2)}{(R_{2s}^2,R_{2s}^2)}=\frac{(R_{2p}^2,R_{2p}^2)}{(R_{2s}^2,R_{2s}^2)}=p .$$

The common ratio is $p=$ 0.84. Hence

$$\mu=\sqrt3\,p\,\tau,\qquad \sigma^2=3p(1-p)\,\tau^2,\qquad \mu^2+\sigma^2=3p\,\tau^2 . \tag{15}$$

The values are $\mu=$ 0.336, $\sigma=$ 0.147 and $N=$ 1.053.

**Penalty at $c=\tfrac12$.** Equation (7) gives zero. The quadratic term of (11) gives 0.135, and the full ratio gives 0.291. The quadratic term is less than half of the full ratio, because the deficit also lowers the conventional increments: the denominator of (11) is 0.462. With fixed CC amplitudes, (14) gives 0.330.

The table lists the coefficients and the sums $C\sum_{l>L}\lambda^{-4}$ of the leading term for $L=$ 3.

| On-top amplitude | Slope and energy expression | $C$ (hartree) | Sum (meV) |
|---|---|---|---|
| $\bar\Phi$ | $c=0$, second order | 0.275 | 37.8 |
| $\bar\Phi$ | $c=\tfrac12$, second order | 0 | 0 |
| $\bar\Phi-D$ | $c=0$, Rayleigh or CC | 0.120 | 16.6 |
| $\bar\Phi-D$ | $c=\tfrac12$, Rayleigh | 0.0351 | 4.83 |
| $\bar\Phi-D$ | $c=\tfrac12$, CC | 0.0398 | 5.47 |
| $\bar\Phi-D$ | $c=c_*$, Rayleigh | 0.00561 | 0.772 |

By (6), a penalty factor $P$ is equivalent to multiplying $L+1$ by $P^{-1/3}$ in a conventional expansion. For the fixed CC amplitudes this factor is 1.45, and the error still falls as $(L+1)^{-3}$.

The best slope is $c_*=$ 0.332. From (11), (12) and (15), $P(c_*)/P(\tfrac12)=1-p=$ 0.16 for any nonzero $\tau$. Adjusting the slope therefore removes the fraction $p$ of the Rayleigh coefficient left at $c=\tfrac12$.

**Dependence on the mixing.** Keep the radial functions and treat $\tau$ as an assumed parameter. The second row repeats the value derived above.

| $\tau$ | $\mu$ | $c_*$ | $P(c_*)$ | $P(\tfrac12)$ | $P_{\rm CC}(\tfrac12)$ |
|---|---|---|---|---|---|
| 0.1 (assumed) | 0.145 | 0.427 | 0.00549 | 0.0343 | 0.0363 |
| 0.231 (derived) | 0.336 | 0.332 | 0.0466 | 0.291 | 0.330 |
| 0.3 (assumed) | 0.436 | 0.282 | 0.103 | 0.641 | 0.752 |
| 0.4 (assumed) | 0.582 | 0.209 | 0.270 | 1.69 | 2.07 |

The break-even point $\mu=\tfrac12$ of the Rayleigh quotient lies at $\tau=1/(2\sqrt3\,p)=$ 0.344. The derived mixing is below it. The last row is above it, and there the geminal with the first-order slope enlarges the $\lambda^{-4}$ increments.